# Why linear MgCl2 vapour shows a shortened average chlorine–chlorine distance: a numerical check

```python
"""
Why the average Cl...Cl distance in linear MgCl2 vapour is below twice Mg-Cl.
Result under test, for a harmonic bend of a linear symmetric molecule:
    delta = 2<r> - <R> = hbar/(mu*omega*re) * coth(hbar*omega/(2 kB T))
r: Mg-Cl distance, R: Cl...Cl distance, re: equilibrium Mg-Cl distance,
beta: 180 degrees minus the Cl-Mg-Cl angle, bending energy k_beta*beta^2/2,
mu = 2 mCl mMg/(2 mCl+mMg), omega^2 = 4 k_beta/(re^2 mu).
Working units: nm, eV, rad, K; SI inside the quantum formulas.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
KB = sc.k / sc.e                       # eV/K
T_VAPOUR = 1000.0                      # K, rough typical evaporation regime
last_density = {}


def molecule_energy(r1, r2, beta, basis="def2-svp", with_mp2=False):
    """RHF (and optionally frozen-core MP2) energy in eV."""
    atoms = [["Mg", (0.0, 0.0, 0.0)],
             ["Cl", (-10 * r1, 0.0, 0.0)],
             ["Cl", (10 * r2 * np.cos(beta), 10 * r2 * np.sin(beta), 0.0)]]
    mol = gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    e_hf = mf.kernel(dm0=last_density.get(basis))
    assert mf.converged
    last_density[basis] = mf.make_rdm1()
    if not with_mp2:
        return e_hf * HARTREE
    correlation = mp.MP2(mf, frozen=15).kernel()[0]
    return e_hf * HARTREE, (e_hf + correlation) * HARTREE


# ---------- potential energy surface from electronic structure ----------
scan_r = np.array([0.210, 0.215, 0.220, 0.225, 0.230])
scan_e = np.array([molecule_energy(r, r, 0.0) for r in scan_r])
curve = np.polyfit((scan_r - 0.220) / 0.01, scan_e - scan_e.min(), 4)
best = minimize_scalar(lambda x: np.polyval(curve, x), bounds=(-1, 1),
                       method="bounded", options={"xatol": 1e-9})
assert abs(best.x) < 0.95, "minimum must lie inside the scan"
re = 0.220 + 0.01 * best.x
e0 = molecule_energy(re, re, 0.0)

step = 0.008
e_long = molecule_energy(re + step, re, 0.0) - e0
e_short = molecule_energy(re - step, re, 0.0) - e0
e_anti = molecule_energy(re + step, re - step, 0.0) - e0
morse_a = np.log(e_short / e_long) / (2 * step)
morse_d = e_long / (1 - np.exp(-morse_a * step))**2
k_r = 2 * morse_d * morse_a**2
k_rr = (e_long + e_short - e_anti) / step**2

fit_beta = np.radians([12.0, 25.0, 40.0, 60.0, 80.0, 100.0])
fit_e = np.array([molecule_energy(re, re, b) - e0 for b in fit_beta])
assert fit_e[0] > 0 and np.all(np.diff(fit_e) > 0), "linear minimum"
powers = np.array([fit_beta**(2 * j) for j in range(4)]).T
bend_c = np.linalg.lstsq(powers, fit_e / fit_beta**2, rcond=None)[0]
k_beta = 2 * bend_c[0]


def bend_energy(beta, high=True):
    b2 = beta * beta
    if not high:
        return bend_c[0] * b2
    return b2 * (bend_c[0] + b2 * (bend_c[1] + b2 * (bend_c[2] + b2 * bend_c[3])))


test_beta = np.radians([6.0, 50.0])
test_e = np.array([molecule_energy(re, re, b) - e0 for b in test_beta])
# points left out of the fit: 1 % near the minimum, kT/20 at a large bend
assert abs(bend_energy(test_beta[0]) / test_e[0] - 1) < 0.01
bend_fit_error = abs(bend_energy(test_beta[1]) - test_e[1])
assert bend_fit_error < KB * T_VAPOUR / 20

b25 = np.radians(25.0)
linear_long = molecule_energy(re + step, re + step, 0.0)
linear_short = molecule_energy(re - step, re - step, 0.0)
gain_long = molecule_energy(re + step, re + step, b25) - linear_long
gain_short = molecule_energy(re - step, re - step, b25) - linear_short
coupling_c = np.log(gain_long / gain_short) / (4 * step)


def stretch_energy(d, morse=True):
    if morse:
        return morse_d * (1 - np.exp(-morse_a * d))**2
    return 0.5 * k_r * d * d


def potential(d1, d2, beta, morse=True, coupling=True, high=True):
    factor = np.exp(coupling_c * (d1 + d2)) if coupling else 1.0
    return (stretch_energy(d1, morse) + stretch_energy(d2, morse)
            + k_rr * d1 * d2 + bend_energy(beta, high) * factor)


# symmetric stretch was not used to build the stretching surface
assert abs(potential(step, step, 0.0) - (linear_long - e0)) < 0.003

# ---------- derived quantum formula ----------
mass_mol = gto.M(atom="Mg 0 0 0; Cl 0 0 2; Cl 0 0 -2", basis="sto-3g", verbose=0)
m_mg, m_cl = np.array(mass_mol.atom_mass_list(isotope_avg=True))[:2]
mu = 2 * m_cl * m_mg / (2 * m_cl + m_mg) * sc.atomic_mass


def bend_omega(kb):
    return np.sqrt(4 * kb * sc.e / (re * 1e-9)**2 / mu)


def shrinkage(T, kb=k_beta):
    """Harmonic quantum shrinkage in nm."""
    w = bend_omega(kb)
    thermal = 1.0 if T == 0 else 1 / np.tanh(sc.hbar * w / (2 * sc.k * T))
    return sc.hbar / (mu * w * re * 1e-9) * thermal * 1e9


omega = bend_omega(k_beta)

# ---------- test: Cartesian normal modes ----------
masses = np.repeat([m_cl, m_mg, m_cl], 3) * sc.atomic_mass
x_eq = np.array([0, 0, -re, 0, 0, 0, 0, 0, re], float)


def cartesian_potential(x):
    u, v = x[3:6] - x[0:3], x[6:9] - x[3:6]
    beta = np.arctan2(np.linalg.norm(np.cross(u, v)), u @ v)
    return potential(np.linalg.norm(u) - re, np.linalg.norm(v) - re, beta)


fd = 1e-4
unit = np.eye(9) * fd
hessian = np.zeros((9, 9))
for i in range(9):
    for j in range(9):
        hessian[i, j] = sum(si * sj * cartesian_potential(x_eq + si * unit[i] + sj * unit[j])
                            for si in (1, -1) for sj in (1, -1)) / (4 * fd**2)
hessian = 0.5 * (hessian + hessian.T) * sc.e / 1e-18
eigval, eigvec = np.linalg.eigh(hessian / np.sqrt(np.outer(masses, masses)))
mode_w = np.sqrt(eigval[5:])
assert np.allclose(mode_w[:2], omega, rtol=1e-3)
modes = eigvec[:, 5:] / np.sqrt(masses)[:, None]


def mode_shrinkage(T):
    q2 = sc.hbar / (2 * mode_w) / np.tanh(sc.hbar * mode_w / (2 * sc.k * T))
    def across(a, b):
        return sum(((modes[3*a+k] - modes[3*b+k])**2 * q2).sum() for k in (0, 1))
    r_si = re * 1e-9
    return 1e9 * ((across(0, 1) + across(1, 2)) / (2 * r_si) - across(0, 2) / (4 * r_si))


for T in (20.0, 300.0, T_VAPOUR):
    assert abs(mode_shrinkage(T) / shrinkage(T) - 1) < 2e-3

# ---------- test: thermal factor by diagonalization on a grid ----------
k_h = mu * omega**2
half = 8.5 * np.sqrt(sc.k * T_VAPOUR / k_h)
h_grid = np.linspace(-half, half, 401)
dh = h_grid[1] - h_grid[0]
idx = np.arange(401)
diff = idx[:, None] - idx[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(diff) / safe**2)
kinetic *= sc.hbar**2 / (2 * mu * dh**2)
scale = sc.hbar * omega
levels, states = np.linalg.eigh((kinetic + np.diag(0.5 * k_h * h_grid**2)) / scale)
h2_level = (states**2 * h_grid[:, None]**2).sum(axis=0)
for T in (20.0, 300.0, T_VAPOUR):
    boltz = np.exp(-(levels - levels[0]) * scale / (sc.k * T))
    h2 = 2 * (boltz * h2_level).sum() / boltz.sum()
    assert abs(h2 / (re * 1e-9) * 1e9 / shrinkage(T) - 1) < 2e-3


# ---------- classical average over all shapes, rotation included ----------
def classical_ensemble(T, morse=True, volume=True, coupling=True, high=True):
    kT = KB * T
    x, wx = np.polynomial.legendre.leggauss(44)
    t, wt = np.polynomial.legendre.leggauss(70)
    d = 7 * np.sqrt(kT / k_r) * x
    bmax = min(np.radians(100.0), 6.5 * np.sqrt(kT / k_beta))
    beta = (0.5 * bmax * (t + 1))[None, None, :]
    d1, d2 = d[:, None, None], d[None, :, None]
    r1, r2 = re + d1, re + d2
    w = wx[:, None, None] * wx[None, :, None] * wt[None, None, :] * np.sin(beta)
    w = w * np.exp(-potential(d1, d2, beta, morse, coupling, high) / kT)
    if volume:
        w = w * r1**2 * r2**2
    w = w / w.sum()
    R = np.sqrt(r1**2 + r2**2 + 2 * r1 * r2 * np.cos(beta))
    return re + d, R, beta, w


def averages(T, **options):
    r, R, beta, w = classical_ensemble(T, **options)
    mean_r = (w.sum(axis=(1, 2)) * r).sum()
    mean_R = (w * R).sum()
    return mean_r, mean_R, 2 * mean_r - mean_R


cold = 20.0
assert abs(averages(cold)[2] / (KB * cold * re / (2 * k_beta)) - 1) < 0.01

r_full, R_full, d_full = averages(T_VAPOUR)
assert d_full > 0
d_nocouple = averages(T_VAPOUR, coupling=False)[2]
d_harmbend = averages(T_VAPOUR, high=False)[2]
with_len = averages(T_VAPOUR, coupling=False)
no_len = averages(T_VAPOUR, coupling=False, morse=False, volume=False)
shift_2r = 2 * (with_len[0] - no_len[0])
shift_R = with_len[1] - no_len[1]
shift_delta = with_len[2] - no_len[2]
# with stretch-bend coupling off, bond lengthening moves both distances
# and nearly drops out of delta
assert shift_2r > 0 and shift_R > 0 and abs(shift_delta) < 0.1 * shift_2r

# ---------- synthetic diffraction signal and its inversion ----------
r_nodes, R_all, beta_all, w_all = classical_ensemble(T_VAPOUR)
w_r = w_all.sum(axis=(1, 2))
keep = w_all > 1e-9 * w_all.max()
R_keep, w_keep = R_all[keep], w_all[keep]
s = np.arange(0.0, 351.0, 2.0)                       # 1/nm
signal = np.array([2 * 12 * 17 * (w_r * np.sin(q * r_nodes) / r_nodes).sum()
                   + 17 * 17 * (w_keep * np.sin(q * R_keep) / R_keep).sum() for q in s])
damping = 5e-5                                       # nm^2
r_axis = np.arange(0.10, 0.58, 0.0005)
radial = np.sin(np.outer(r_axis, s)) @ (signal * np.exp(-damping * s**2))


def peak_data(low, high):
    sel = (r_axis >= low) & (r_axis < high)
    x, y = r_axis[sel], radial[sel]
    ra = (x * y).sum() / y.sum()
    variance = ((x - ra)**2 * y).sum() / y.sum() - 2 * damping
    return ra, ra + variance / ra, x[np.argmax(y)], np.sqrt(variance)


ra_r, rg_r, top_r, amp_r = peak_data(0.10, 0.30)
ra_R, rg_R, top_R, amp_R = peak_data(0.30, 0.58)
d_diffraction = 2 * rg_r - rg_R
assert abs(d_diffraction - d_full) < 2e-4

# ---------- sensitivity to electronic-structure level ----------
b12 = fit_beta[0]
hf0, mp0 = molecule_energy(re, re, 0.0, "def2-tzvp", True)
hf1, mp1 = molecule_energy(re, re, b12, "def2-tzvp", True)
k_hf_tz, k_mp_tz = 2 * (hf1 - hf0) / b12**2, 2 * (mp1 - mp0) / b12**2
assert k_hf_tz > 0 and k_mp_tz > 0

# ---------- printed numbers ----------
d_main = shrinkage(T_VAPOUR)
d_class = KB * T_VAPOUR * re / (2 * k_beta)
rms_beta = np.degrees(np.sqrt((w_all * beta_all**2).sum()))
print("Potential: RHF/def2-SVP")
print(f"Mg-Cl equilibrium distance re = {re:.4f} nm")
print(f"bond stretching constant k_r = {k_r:.0f} eV/nm^2")
print(f"stretch-stretch constant = {k_rr:.1f} eV/nm^2")
print(f"Morse range parameter = {morse_a:.2f} 1/nm")
print(f"bending constant k_beta from wide-angle fit = {k_beta:.4f} eV/rad^2")
print(f"stretch-bend exponent = {coupling_c:.2f} 1/nm")
print(f"bend fit error at 50 deg = {1000*bend_fit_error:.2f} meV")
print(f"average masses Mg, Cl = {m_mg:.3f}, {m_cl:.3f} u")
print(f"bending reduced mass = {mu/sc.atomic_mass:.3f} u")
print(f"bending quantum = {1000*sc.hbar*omega/sc.e:.2f} meV")
print(f"bending quantum = {omega/(2*np.pi*sc.c*100):.1f} cm^-1")
print(f"vapour temperature = {T_VAPOUR:.0f} K")
print(f"thermal energy kT = {1000*KB*T_VAPOUR:.2f} meV")
print("Harmonic formula")
print(f"rms distance of Mg from Cl-Cl line = {np.sqrt(d_main*re):.4f} nm")
print(f"rms bend, harmonic = {np.degrees(np.sqrt(4*d_main/re)):.1f} deg")
print(f"most probable bend, harmonic = {np.degrees(np.sqrt(KB*T_VAPOUR/k_beta)):.1f} deg")
for T in (0, 300, 1000, 1200):
    print(f"shrinkage at {T} K = {shrinkage(T):.5f} nm")
print(f"shrinkage at 1000 K = {1000*d_main:.2f} pm")
print(f"classical formula at 1000 K = {d_class:.5f} nm")
print(f"quantum correction at 1000 K = {100*(d_main/d_class-1):.2f} %")
print("Full classical average at 1000 K")
print(f"average Mg-Cl distance = {r_full:.5f} nm")
print(f"twice average Mg-Cl = {2*r_full:.5f} nm")
print(f"average Cl...Cl distance = {R_full:.5f} nm")
print(f"twice equilibrium Mg-Cl = {2*re:.5f} nm")
print(f"shrinkage, full = {d_full:.5f} nm")
print(f"shrinkage, full = {1000*d_full:.2f} pm")
print(f"full relative to harmonic formula = {100*(d_full/d_main-1):.1f} %")
print(f"rms bend, full = {rms_beta:.1f} deg")
fake = 2 * np.degrees(np.arcsin(R_full / (2 * r_full)))
print(f"fictitious Cl-Mg-Cl angle = {fake:.1f} deg")
print(f"shrinkage without stretch-bend coupling = {d_nocouple:.5f} nm")
print(f"shrinkage without higher bend terms = {d_harmbend:.5f} nm")
print("Lengthening by anharmonic stretch and centrifugal terms, stretch-bend coupling off")
print(f"change of twice Mg-Cl = {shift_2r:.5f} nm")
print(f"change of Cl...Cl = {shift_R:.5f} nm")
print(f"change of shrinkage = {shift_delta:.5f} nm")
print("Inverted synthetic diffraction signal at 1000 K")
print(f"r_a: Mg-Cl {ra_r:.5f}, Cl...Cl {ra_R:.5f} nm")
print(f"r_g: Mg-Cl {rg_r:.5f}, Cl...Cl {rg_R:.5f} nm")
print(f"peak tops: Mg-Cl {top_r:.4f}, Cl...Cl {top_R:.4f} nm")
print(f"amplitudes l: Mg-Cl {amp_r:.4f}, Cl...Cl {amp_R:.4f} nm")
print(f"shrinkage from r_g = {d_diffraction:.5f} nm")
print(f"shrinkage from r_a = {2*ra_r-ra_R:.5f} nm")
print("Other levels, same re, harmonic formula at 1000 K")
print(f"RHF/def2-TZVP: k_beta = {k_hf_tz:.4f} eV/rad^2")
print(f"RHF/def2-TZVP: shrinkage = {shrinkage(T_VAPOUR, k_hf_tz):.5f} nm")
print(f"MP2/def2-TZVP: k_beta = {k_mp_tz:.4f} eV/rad^2")
print(f"MP2/def2-TZVP: shrinkage = {shrinkage(T_VAPOUR, k_mp_tz):.5f} nm")
print("finished without a failed check")
```

Output:

```
Potential: RHF/def2-SVP
Mg-Cl equilibrium distance re = 0.2197 nm
bond stretching constant k_r = 1375 eV/nm^2
stretch-stretch constant = 26.0 eV/nm^2
Morse range parameter = 12.44 1/nm
bending constant k_beta from wide-angle fit = 1.0436 eV/rad^2
stretch-bend exponent = -4.41 1/nm
bend fit error at 50 deg = 0.81 meV
average masses Mg, Cl = 24.305, 35.450 u
bending reduced mass = 18.100 u
bending quantum = 14.13 meV
bending quantum = 114.0 cm^-1
vapour temperature = 1000 K
thermal energy kT = 86.17 meV
Harmonic formula
rms distance of Mg from Cl-Cl line = 0.0447 nm
rms bend, harmonic = 23.3 deg
most probable bend, harmonic = 16.5 deg
shrinkage at 0 K = 0.00074 nm
shrinkage at 300 K = 0.00279 nm
shrinkage at 1000 K = 0.00909 nm
shrinkage at 1200 K = 0.01090 nm
shrinkage at 1000 K = 9.09 pm
classical formula at 1000 K = 0.00907 nm
quantum correction at 1000 K = 0.22 %
Full classical average at 1000 K
average Mg-Cl distance = 0.22178 nm
twice average Mg-Cl = 0.44357 nm
average Cl...Cl distance = 0.43520 nm
twice equilibrium Mg-Cl = 0.43947 nm
shrinkage, full = 0.00836 nm
shrinkage, full = 8.36 pm
full relative to harmonic formula = -8.0 %
rms bend, full = 22.3 deg
fictitious Cl-Mg-Cl angle = 157.7 deg
shrinkage without stretch-bend coupling = 0.00820 nm
shrinkage without higher bend terms = 0.00902 nm
Lengthening by anharmonic stretch and centrifugal terms, stretch-bend coupling off
change of twice Mg-Cl = 0.00355 nm
change of Cl...Cl = 0.00348 nm
change of shrinkage = 0.00007 nm
Inverted synthetic diffraction signal at 1000 K
r_a: Mg-Cl 0.22148, Cl...Cl 0.43477 nm
r_g: Mg-Cl 0.22178, Cl...Cl 0.43520 nm
peak tops: Mg-Cl 0.2210, Cl...Cl 0.4350 nm
amplitudes l: Mg-Cl 0.0082, Cl...Cl 0.0137 nm
shrinkage from r_g = 0.00836 nm
shrinkage from r_a = 0.00818 nm
Other levels, same re, harmonic formula at 1000 K
RHF/def2-TZVP: k_beta = 1.0067 eV/rad^2
RHF/def2-TZVP: shrinkage = 0.00943 nm
MP2/def2-TZVP: k_beta = 0.9343 eV/rad^2
MP2/def2-TZVP: shrinkage = 0.01015 nm
finished without a failed check
```
